# When does a trench filled from its floor and side walls keep a central seam?

## Question

I am modelling the selective epitaxy of SiGe in a recess with vertical walls, 60 nm wide and 50 nm deep. The floor grows upward at a constant rate $v_b$. Each side wall grows inward at a constant rate $v_s$, and the rate ratio is $v_b/v_s$ = 2.

How do I derive the height the floor has reached when the two walls meet, the length of the seam they leave, and the rate ratio at which there is no seam? And what comes out for my recess?

## Answer

The open part of the recess is a shrinking rectangle. If its width vanishes first, the walls close on each other and leave a seam. If its height vanishes first, the floor reaches the mouth and there is none. With $r=v_b/v_s$, the seam length is

$$
L=\max\!\left(0,\;H-\frac{r\,w}{2}\right),
$$

and the seam is absent when $r\ge 2H/w$. The derivation follows.

### Premises and conventions

1. The recess is long and uniform along $y$, so its cross-section in the $x$–$z$ plane suffices. The walls stand at $x=0$ and $x=w$, the floor lies at $z=0$, and the mouth is the plane $z=H$.
2. Growth starts at $t=0$ on the floor and on both walls. Each surface stays flat and advances along its own normal, the floor at $v_b>0$ and each wall at $v_s>0$. The wall rate is the same at every height up to the mouth.
3. No further facet appears in the two lower corners. Floor and wall surfaces simply intersect there.
4. The mask outside the recess receives no growth. Material above $z=H$ is not counted and does not change the rates below it.
5. The *seam* is the part of the midplane $x=w/2$ inside the recess where the two wall surfaces meet before the floor surface has arrived. Its length $L$ is measured along $z$. This is a geometrical definition, and it says nothing about the bonding across the seam.

### Step 1: the open rectangle

After a time $t$, the left wall surface is at $x=v_st$, the right one at $x=w-v_st$, and the floor surface at $z=v_bt$. By premises 3 and 4, the part still open is

$$
v_st<x<w-v_st,\qquad v_bt<z<H .
$$

Its width and height are therefore

$$
W(t)=w-2v_st,\qquad D(t)=H-v_bt .
$$

The factor 2 is there because both walls advance, while the height shrinks from below alone. These expressions hold until one of them reaches zero. At that moment the open area $W(t)D(t)$ is zero and the recess is full.

### Step 2: which dimension vanishes first

Setting $W=0$ gives the time at which the walls would meet:

$$
t_w=\frac{w}{2v_s}.
$$

Setting $D=0$ gives the time at which the floor would reach the mouth:

$$
t_b=\frac{H}{v_b}.
$$

The filling ends at the earlier of the two. To compare them, multiply $t_w<t_b$ by the positive quantity $2v_b/w$:

$$
\frac{w}{2v_s}<\frac{H}{v_b}
\quad\Longleftrightarrow\quad
\frac{v_b}{v_s}<\frac{2H}{w}.
$$

The order of the two events is thus decided by the rate ratio $r$ and the aspect ratio $H/w$.

### Step 3: the walls meet first

Let $r<2H/w$, so that $t_w<t_b$. When the walls meet, the floor has risen to

$$
h=v_bt_w=\frac{v_bw}{2v_s}=\frac{r\,w}{2}<H .
$$

The rectangle then has no width but still has the height $D(t_w)=H-h$. It has collapsed onto a vertical segment of the midplane, which runs from $z=h$ to $z=H$. Along this segment the walls met before the floor arrived, so by premise 5 it is the seam:

$$
L=H-\frac{v_bw}{2v_s}\qquad\left(r<\frac{2H}{w}\right).
$$

Below $z=h$ the floor surface passed the midplane before the walls could meet there, so that part has no seam.

### Step 4: the floor arrives first

Let $r>2H/w$, so that $t_b<t_w$. When the floor reaches the mouth, the open width is

$$
W(t_b)=w-\frac{2v_sH}{v_b}=w-\frac{2H}{r}>0 .
$$

The rectangle has collapsed onto a horizontal segment in the mouth plane. The walls have not met at any height inside the recess, and $L=0$.

In the limiting case $r=2H/w$, both dimensions vanish together. The rectangle shrinks to a point at the centre of the mouth, which has no length, so again $L=0$.

Steps 3 and 4 combine into

$$
L=\max\!\left(0,\;H-\frac{v_bw}{2v_s}\right),
\qquad
L=0\;\Longleftrightarrow\;\frac{v_b}{v_s}\ge\frac{2H}{w}.
$$

The maximum is needed because the expression of step 3 assumes that the walls meet while the floor is still below the mouth. Beyond the threshold that event does not occur inside the recess.

### Step 5: the same result from arrival times

A second route follows single points instead of the whole rectangle. Take a point at height $z$ whose distance from the nearer wall is $d=\min(x,\,w-x)$. The floor surface would reach it at the time $z/v_b$, the nearer wall surface at $d/v_s$. The point is filled by whichever comes first, and the floor comes first if

$$
\frac{z}{v_b}<\frac{d}{v_s}
\quad\Longleftrightarrow\quad
z<r\,d .
$$

In a column at distance $d$ from the nearer wall, the material grown from the floor therefore reaches up to

$$
z_b(d)=\min(H,\;r\,d).
$$

On the midplane $d=w/2$, and the part not filled from the floor has the length

$$
H-\min\!\left(H,\frac{r\,w}{2}\right)=\max\!\left(0,\;H-\frac{r\,w}{2}\right)=L ,
$$

in agreement with step 4.

The boundary between floor-grown and wall-grown material is the line $z=r\,d$, which starts in each lower corner. If the two lines cross below the mouth, the seam starts at their crossing point. If they reach the mouth before they cross, there is no seam.

### Step 6: the share of the filling that grew from the floor

The function $z_b(d)$ also gives the cross-sectional area $A_b$ of the floor-grown material. The two halves of the recess are mirror images, so

$$
A_b=2\int_0^{w/2}\min(H,\;r\,d)\,\mathrm{d}d .
$$

**With a seam**, $r\,d$ stays below $H$ over the whole range, and

$$
A_b=2\int_0^{w/2}r\,d\;\mathrm{d}d=\frac{r\,w^2}{4}.
$$

**Without a seam**, $r\,d$ reaches $H$ at $d=H/r\le w/2$, and the integral splits there:

$$
A_b=2\left[\int_0^{H/r}r\,d\;\mathrm{d}d+H\left(\frac w2-\frac Hr\right)\right]
=2\left[\frac{H^2}{2r}+\frac{Hw}{2}-\frac{H^2}{r}\right]
=wH-\frac{H^2}{r}.
$$

Division by the full area $wH$ gives the floor-grown fraction

$$
f=\begin{cases}
\dfrac{r\,w}{4H}, & r<\dfrac{2H}{w},\\[2ex]
1-\dfrac{H}{r\,w}, & r\ge\dfrac{2H}{w}.
\end{cases}
$$

Both expressions increase with $r$, and both equal $1/2$ at the threshold $r=2H/w$. Under the stated premises, a recess is therefore free of a seam exactly when at least half of its cross-section grew from the floor.

### Step 7: rates that change during growth

The rates themselves do not have to be constant for the result to hold. Let $v_b(t)$ and $v_s(t)$ be positive and vary in time, with the other premises unchanged. Use the thickness $s$ of the film on one wall as the clock. Since $\mathrm{d}s/\mathrm{d}t=v_s$ and the floor height $z_f$ obeys $\mathrm{d}z_f/\mathrm{d}t=v_b$,

$$
\frac{\mathrm{d}z_f}{\mathrm{d}s}=\frac{v_b}{v_s}=r(s).
$$

The walls meet at $s=w/2$. If the floor has not reached the mouth before then, its height at that moment is

$$
h=\int_0^{w/2}r(s)\,\mathrm{d}s=\frac w2\,\bar r,
\qquad
\bar r=\frac2w\int_0^{w/2}r(s)\,\mathrm{d}s .
$$

Here $\bar r$ is the rate ratio averaged over wall thickness, not over time. The seam length follows from the earlier formula with $r$ replaced by $\bar r$. If both rates drift by a common factor, $r(s)$ stays constant and $L$ is unchanged.

### Numerical illustration: your recess

The data are $w$ = 60 nm, $H$ = 50 nm and $r$ = 2.

- **Threshold.** The ratio needed to avoid a seam is $2H/w$ = 1.67. Your ratio is larger, so the case of step 4 applies.
- **Order of events.** The floor reaches the mouth when the film on each wall is $H/r$ = 25 nm thick. The walls would need $w/2$ = 30 nm each to meet.
- **Remaining opening.** At that moment the gap between the walls is $w-2H/r$ = 10 nm wide, and it closes from below.
- **Depth limit.** At the same width and ratio, a recess stays free of a seam down to a depth of $r\,w/2$ = 60 nm, which exceeds your 50 nm.
- **Origin of the material.** The floor-grown fraction of the cross-section is $1-H/(r\,w)$ = 0.583, above one half as step 6 requires.

The seam length is therefore $L=0$: in this model your recess fills from the floor to the mouth before its side walls meet.